Boltzmann statistics in the undoped surrounding-gate transistor

The closed-form potential of an undoped cylindrical channel rests on Boltzmann statistics for the electrons. This section locates that assumption in the derivation, replaces it by Fermi–Dirac statistics, and derives the first correction to the gate voltage and to the channel charge. The numbers are for a silicon nanowire of radius R = 5 nm with a gate oxide of thickness tox = 1.5 nm at T = 300 K.

1. Premises and the Boltzmann solution

The channel is long, so that the potential ψ varies much faster along the radius r than along the axis, and the electron quasi-Fermi potential V is constant over a cross-section. Dopants, holes and oxide charge are left out. The electrons have the density of states of a three-dimensional parabolic band with effective density Nc. The charge q is positive, ε is the permittivity of silicon, and

u = q(ψ − V)/kT.

The zero of ψ is chosen so that Boltzmann statistics gives the electron density n = ni exp(u). Poisson's equation for the negative electron charge is then

(1/r) d/dr (r du/dr) = δ exp(u), δ = q² ni/(ε kT).

Its solutions that are regular on the axis are

u₀(r) = ln[−8B/(δ(1 + B r²)²)], B < 0.

To verify this, write β = −B. Then r du₀/dr = 4βr²/(1 − βr²), and a further derivative divided by r gives 8β/(1 − βr²)², which equals δ exp(u₀). The axis value exp(u₀(0)) = 8β/δ takes every positive value once as β runs over the positive numbers, so the family contains every regular solution. The solution is finite throughout the wire when b = 1 + BR² lies between 0 and 1.

Gauss's law turns the slope at r = R into the number of electrons per unit length,

N = (8π ε kT/q²) (1 − b)/b.

The oxide is free of charge, so its field falls as 1/r. Its capacitance per unit area of the silicon surface is Cox = εox/(R ln(1 + tox/R)). With Δφ the work-function difference, the gate voltage obeys

Vg − Δφ = ψ(R) + (ε/Cox) (dψ/dr at R).

It is convenient to define a density and a reference voltage,

n* = 8ε kT/(q²R²), V₀ = Δφ + V + (kT/q) ln(n*/ni).

Since 8/(δR²) = n*/ni, the overdrive U = Vg − V₀ satisfies

qU/kT = G(b) = ln(1 − b) − 2 ln b + λ(1 − b)/b, λ = 4ε/(Cox R).

The first two terms of G come from the surface potential, the last from the oxide.

2. Where the assumption enters

Gauss's law and the oxide drop refer to the total charge, whatever statistics the electrons obey. Boltzmann statistics enters through the right-hand side δ exp(u), and hence through the relation between charge and surface potential. At a given charge N, a change of statistics therefore leaves the oxide term as it is and shifts the gate voltage by the change of ψ(R) alone.

For the stated band, n = Nc F(η), where F is the Fermi–Dirac integral of order 1/2, normalised so that F approaches exp(η) at low density. Here η is the quasi-Fermi energy minus the energy of the band edge, in units of kT. For η < 0,

F(η) = exp(η) − exp(2η)/(2√2) + exp(3η)/(3√3) − …

The choice of zero for ψ gives Nc exp(η) = ni exp(u). The first term is the Boltzmann density. The second lowers the density at a given potential, and it supplies the first correction.

3. The linear equation for the correction

Let b now label the charge: it is defined by the formula for N above, also when the statistics are changed. Compare the new potential u = u₀ + w with the Boltzmann potential u₀ of the same charge. In the variable s = βr², which runs from 0 to 1 − b,

(1/r) d/dr (r d/dr) = 4β d/ds (s d/ds).

The Boltzmann density, divided by Nc, is

y₀(s) = ζ/(1 − s)², ζ = (n*/Nc)(1 − b).

Poisson's equation becomes

d/ds (s dw/ds) = [2/(1 − s)²] [exp(w) − 1 − y₀ exp(2w)/(2√2) + y₀² exp(3w)/(3√3) − …].

Define the linear operator

L[w] = d/ds (s dw/ds) − 2w/(1 − s)².

To first order in 1/Nc the correction w₁ satisfies

L[w₁] = −(ζ/√2)/(1 − s)⁴.

It is regular at s = 0. Equal charge means equal slope at the surface, so dw₁/ds = 0 at s = 1 − b.

4. The surface potential

A regular solution of L[χ] = 0 follows from the Boltzmann family itself. Differentiating u₀ with respect to ln β at fixed r gives

χ(s) = (1 + s)/(1 − s), dχ/ds = 2/(1 − s)².

Multiply the equation for w₁ by χ, subtract w₁L[χ] = 0, and integrate. The left side is a total derivative:

[s(χ dw₁/ds − w₁ dχ/ds)] from 0 to 1 − b = −(ζ/√2) I,

I = ∫ (1 + s)/(1 − s)⁵ ds from 0 to 1 − b = 1/(2b⁴) − 1/(3b³) − 1/6.

The lower limit contributes nothing, and the slope of w₁ vanishes at the upper one. Hence

w₁(R) = ζ b² I/[2√2 (1 − b)].

The integral equals I = (3 − 2b − b⁴)/(6b⁴), and its numerator factors as (1 − b)(3 + b + b² + b³). The factor 1 − b cancels. With y_s = y₀(1 − b) = (n*/Nc)(1 − b)/b², the Boltzmann surface density in units of Nc, the result is

w₁(R) = y_s (3 + b + b² + b³)/(12√2).

The gate voltage needed for a given charge therefore rises by

ΔVg = (kT/q) (n*/Nc) (1 − b)(3 + b + b² + b³)/(12√2 b²).

The corrected gate relation is qU/kT = G(b) + w₁(R).

Two limits check the coefficient. As b approaches 1, the density becomes uniform over the section, and w₁(R)/y_s approaches 1/(2√2). This is what direct inversion of n = Nc[exp(η) − exp(2η)/(2√2)] gives at fixed density.

As b approaches 0, w₁(R)/y_s approaches 1/(4√2), half as much. Here the electrons crowd into a layer thin compared with R, and the planar equation applies. With x the coordinate normal to the surface, and with vanishing density and field deep inside, one integration gives

(1/2)(du/dx)² = δ[exp(u) − (ni/Nc) exp(2u)/(4√2)].

At fixed surface field the bracket is fixed, and its first-order expansion gives w₁ = y_s/(4√2), in agreement with the cylinder.

5. The potential and density inside the wire

The full first-order profile is elementary as well. Direct differentiation gives

L[(1 − s)⁻²] = 4(1 − s)⁻⁴ − 4(1 − s)⁻³,
L[χ ln(1 − s)] = −6(1 − s)⁻³ + 5(1 − s)⁻²,
L[1] = −2(1 − s)⁻².

Taking these with the weights 1/4, −1/6 and −5/12 removes the inverse third and second powers. Thus

P(s) = 1/[4(1 − s)²] − (1/6) χ(s) ln(1 − s) − 5/12

obeys L[P] = (1 − s)⁻⁴. The condition of zero surface slope fixes the added multiple of χ:

w₁(s) = (ζ/√2)[Cχ(s) − P(s)], C = 1/(4b) + (2 − b)/12 − (ln b)/6.

Setting s = 1 − b makes the logarithms cancel and returns the surface value of section 4.

The relative change of the electron density at fixed charge is w₁ − y₀/(2√2) to first order. On the axis it equals

(ζ/√2)(C − 1/3),

and at the surface

−y_s (3 − b − b² − b³)/(12√2).

C decreases with b and equals 1/3 at b = 1, so the axis value is positive for b < 1, while the surface value is negative. Fermi–Dirac statistics thus moves electrons from the surface towards the axis.

6. The charge at a fixed gate voltage

At fixed U, the label b must change by −w₁(R)/(dG/db) to first order. Differentiation gives

dG/db = −[b(2 − b) + λ(1 − b)]/[b²(1 − b)], d(ln N)/db = −1/[b(1 − b)].

The relative change of the charge is therefore

ΔN/N = −w₁(R) b/[b(2 − b) + λ(1 − b)].

The minus sign means that the Boltzmann solution overestimates the charge at a given gate voltage. The term with λ reduces the loss, because the oxide takes up part of the voltage shift.

7. Size in the nanowire

The static dielectric constant of silicon is 11.7 at 300 K (compiled value, Ioffe Institute). Two parameters of the model are assumed: a relative oxide permittivity of 3.9 and an effective density of states Nc = 3 × 10¹⁹ cm⁻³. The intrinsic density is not needed, since it is contained in V₀. These inputs give

kT/q = 25.9 mV, λ = 3.15, n* = 5.35 × 10¹⁸ cm⁻³, n*/Nc = 0.178.

For each overdrive, G(b) = qU/kT is solved for b. This fixes the charge at which ΔVg is evaluated. The charge loss is −ΔN/N at that same overdrive.

U = 0 V
b = 0.769; N = 0.126 electrons per nm; y_s = 0.0694
ΔVg = 0.509 mV; charge loss 0.907 %

U = 0.05 V
b = 0.619; N = 0.259 electrons per nm; y_s = 0.177
ΔVg = 1.15 mV; charge loss 1.33 %

U = 0.10 V
b = 0.499; N = 0.423 electrons per nm; y_s = 0.360
ΔVg = 2.12 mV; charge loss 1.76 %

U = 0.15 V
b = 0.409; N = 0.606 electrons per nm; y_s = 0.628
ΔVg = 3.49 mV; charge loss 2.20 %

The voltage shift grows with the charge. This follows from the formula: (3 − 2b − b⁴)/b² has the derivative −6/b³ + 2/b² − 2b, which is negative for 0 < b < 1, while N also rises as b falls.

The redistribution inside the wire can be evaluated too. At U = 0.10 V and fixed charge, the density on the axis changes by 2.59 % and that at the surface by −4.51 %.

8. The next term

The second-order correction tests whether the first one suffices at the highest overdrive listed. Collecting terms of order 1/Nc² in the equation of section 3 gives

L[w₂] = S₂, S₂ = [2/(1 − s)²] [w₁²/2 − y₀w₁/√2 + y₀²/(3√3)].

The charge is still fixed, so w₂ also has zero slope at the surface. The integration with χ used before gives

w₂(R) = −[b²/(2(1 − b))] ∫ χ S₂ ds from 0 to 1 − b.

In the limit of uniform density, w₁ = y₀/(2√2), and this reduces to w₂ = −[1/(3√3) − 3/16] y₀².

At U = 0.15 V the integral gives w₂(R) = −0.00547, compared with w₁(R) = 0.135. The second term changes the first-order voltage shift by −4.05 %. With both terms included, η at the surface is −0.335. The potential rises from the axis to the surface, so the surface has the largest η in the section. Its negative value is consistent with the range in which the series for F was introduced.

For the model nanowire at U = 0.15 V, replacing Boltzmann by Fermi–Dirac statistics thus costs 3.49 mV of gate voltage at fixed charge, or 2.20 % of the charge at fixed gate voltage, to first order. Both figures hold under the premises of section 1 and for the assumed Nc. At fixed b the first-order correction is proportional to 1/Nc, so halving Nc would double it.